# Interface Dipole per Bond for a Given Schottky Barrier Shift: a numerical check

```python
"""
Result under test: a planar layer of n bonds per area, each with total
perpendicular dipole p, shifts the electron barrier by 4*pi*n*p in Hartree
atomic units, so a shift Delta needs p = Delta/(4*pi*n).
The metal is at z > 0, the semiconductor at z < 0. Positive p points to the
metal. Vacuum electrostatics: p includes all response of the interface.
The shift is the electron energy at z < 0 minus that at z > 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid

hartree_ev = const.value("Hartree energy in eV")
bohr_m = const.value("Bohr radius")
debye_cm = 1e-21 / const.c                 # one debye in coulomb metre
dipole_au_debye = const.e * bohr_m / debye_cm

shift_ev = 0.3
density_cm2 = 7e14
separation = 4.5                         # model charge separation, bohr

shift = shift_ev / hartree_ev
density = density_cm2 * 1e4 * bohr_m**2
spacing = 1 / np.sqrt(density)
dipole = shift / (4 * np.pi * density)
dipole_debye = dipole * dipole_au_debye
charge = dipole / separation

# Separate evaluation in SI units checks the conversions.
dipole_si = const.epsilon_0 * shift_ev / (density_cm2 * 1e4)
assert abs(dipole_si / debye_cm / dipole_debye - 1) < 1e-7

# Integrate Poisson's equation for an asymmetric smooth charge profile.
z = np.linspace(-40, 40, 40001)
positive = np.exp(-(z - 1.5)**2 / 2)
negative = 1 / np.cosh((z + 2.0) / 1.7)**2
profile = positive / trapezoid(positive, z) - negative / trapezoid(negative, z)
profile *= density * dipole / trapezoid(z * profile, z)
field = 4 * np.pi * cumulative_trapezoid(profile, z, initial=0)
potential = -cumulative_trapezoid(field, z, initial=0)
profile_shift_ev = (potential[-1] - potential[0]) * hartree_ev
assert abs(field[-1]) < 1e-10
assert abs(profile_shift_ev / shift_ev - 1) < 1e-5


def disc_shift(radius, height, lateral, tilt):
    """Coulomb sum over charge pairs in a disc; energies in hartree.

    radius, height and lateral position are in lattice spacings;
    tilt is the in-plane offset of the two charges in bohr.
    """
    index = np.arange(-radius, radius + 1)
    ix, iy = np.meshgrid(index, index, indexing="ij")
    inside = ix**2 + iy**2 <= radius**2
    dx = (lateral - ix[inside]) * spacing
    dy2 = ((lateral - iy[inside]) * spacing)**2
    energy = []
    for side in (-1, 1):
        height_bohr = side * height * spacing
        r_plus = np.sqrt((dx - tilt / 2)**2 + dy2
                         + (height_bohr - separation / 2)**2)
        r_minus = np.sqrt((dx + tilt / 2)**2 + dy2
                          + (height_bohr + separation / 2)**2)
        energy.append(-charge * np.sum(1 / r_plus - 1 / r_minus))
    return energy[0] - energy[1]


def layer_shift_ev(height, lateral, tilt=0.0):
    """Combine two disc radii to cancel the error proportional to 1/radius."""
    small = disc_shift(400, height, lateral, tilt)
    large = disc_shift(800, height, lateral, tilt)
    return (2 * large - small) * hartree_ev


near_bond = layer_shift_ev(1, 0.0)
near_hollow = layer_shift_ev(1, 0.5)
far_bond = layer_shift_ev(3, 0.0)
far_hollow = layer_shift_ev(3, 0.5)
tilt_offset = 3.0
far_tilted = layer_shift_ev(3, 0.0, tilt_offset)

# Remaining disc-edge and lattice errors are far below one part in 10^4.
for value in (far_bond, far_hollow, far_tilted):
    assert abs(value / shift_ev - 1) < 1e-4
# Close to the plane the discrete bonds must still be visible, but weakly.
assert 0.005 < abs(near_bond - near_hollow) / shift_ev < 0.05
assert abs(far_bond - far_hollow) < 0.01 * abs(near_bond - near_hollow)

# Reversing every dipole must lower the barrier instead of raising it.
charge = -charge
reversed_shift = layer_shift_ev(3, 0.0)
charge = -charge
assert abs(reversed_shift / shift_ev + 1) < 1e-4

# The requested answer, to the two digits in which it is posed.
assert round(dipole_debye, 2) == 0.11

print(f"Required barrier shift: {shift_ev:.1f} eV")
print(f"Bond density: {density_cm2:.1e} per cm^2")
print(f"Barrier shift in atomic units: {shift:.6f} hartree")
print(f"Bond density in atomic units: {density:.6f} per bohr^2")
print(f"Square-lattice spacing: {spacing:.3f} bohr")
print(f"Required perpendicular dipole: {dipole:.5f} e bohr")
print(f"One atomic unit of dipole: {dipole_au_debye:.5f} debye")
print(f"Required perpendicular dipole: {dipole_debye:.4f} debye")
print(f"Model charge separation: {separation:.1f} bohr")
print(f"Equivalent charge at each end: {charge:.5f} e")
print(f"Shift from smooth charge profile: {profile_shift_ev:.5f} eV")
print(f"Lattice shift, 1 spacing away, over bond: {near_bond:.5f} eV")
print(f"Lattice shift, 1 spacing away, over hollow: {near_hollow:.5f} eV")
print(f"Lattice shift, 3 spacings away, over bond: {far_bond:.5f} eV")
print(f"Lattice shift, 3 spacings away, over hollow: {far_hollow:.5f} eV")
print(f"In-plane charge offset of tilted pairs: {tilt_offset:.1f} bohr")
print(f"Lattice shift, 3 spacings away, tilted: {far_tilted:.5f} eV")
print(f"Lattice shift with reversed dipoles: {reversed_shift:.5f} eV")
print("checks complete")
```

Running it gives:

```
Required barrier shift: 0.3 eV
Bond density: 7.0e+14 per cm^2
Barrier shift in atomic units: 0.011025 hartree
Bond density in atomic units: 0.019602 per bohr^2
Square-lattice spacing: 7.142 bohr
Required perpendicular dipole: 0.04476 e bohr
One atomic unit of dipole: 2.54175 debye
Required perpendicular dipole: 0.1138 debye
Model charge separation: 4.5 bohr
Equivalent charge at each end: 0.00995 e
Shift from smooth charge profile: 0.30000 eV
Lattice shift, 1 spacing away, over bond: 0.30455 eV
Lattice shift, 1 spacing away, over hollow: 0.29648 eV
Lattice shift, 3 spacings away, over bond: 0.30000 eV
Lattice shift, 3 spacings away, over hollow: 0.30000 eV
In-plane charge offset of tilted pairs: 3.0 bohr
Lattice shift, 3 spacings away, tilted: 0.30000 eV
Lattice shift with reversed dipoles: -0.30000 eV
checks complete
```
